# Why a hard-wall film has fewer states than its thickness suggests: test program

```python
# RESULT UNDER TEST
# A hard-wall film of thickness L has, after averaging over one subband step,
# the density of states D_bulk*(L - 2*pi/(4k)): an excluded layer pi/(4k) per wall.
# The smooth part of the number of states below E has instead the layer
# 3*pi/(8k) per wall.
# k: bulk wave number at energy E; x = k*L/pi; D0 = m/(pi*hbar^2), spin included.
# A finite barrier V changes the layer to (pi/4 - delta)/k, delta = wall phase;
# with a different barrier mass this holds only for the count of subband bottoms.
# Lengths are in nm and energies in eV unless a label says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.special import spherical_jn, expit

# Rough typical values for a heavily doped ultrathin indium oxide channel
mass, L, E = 0.20, 5.0, 0.40
barrier, heavy_mass = 2.0, 0.40
alpha = 0.5             # nonparabolicity, 1/eV
temperature = 300.0     # K
spread = 0.30           # standard deviation of thickness, nm
mobility = 50.0         # cm2/Vs
eps_film, eps_gate = 9.0, 16.0

c0 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18    # eV nm^2
c = c0 / mass
k = np.sqrt(E / c)
x = k * L / np.pi
D0 = 1 / (2 * np.pi * c)                        # 1/(eV nm^2)
layer = np.pi / (4 * k)
layer_total = 3 * np.pi / (8 * k)


def levels(thickness, wall, emax, mb=mass, cells=200):
    """Finite-difference levels below emax on a cell-centred grid."""
    h = thickness / cells
    nb = int(np.ceil(4.0 / h)) if wall == "finite" else 0
    m = np.full(cells + 2 * nb, mass)
    diag = np.zeros(cells + 2 * nb)
    if nb:
        m[:nb] = m[-nb:] = mb
        diag[:nb] = diag[-nb:] = barrier
    face = 2 * c0 / (m[:-1] + m[1:]) / h**2
    diag[:-1] += face
    diag[1:] += face
    if wall in ("hard", "finite"):
        diag[0] += 2 * c0 / m[0] / h**2
        diag[-1] += 2 * c0 / m[-1] / h**2
    if wall == "periodic":
        t = c / h**2
        diag[0] += t
        diag[-1] += t
        H = np.diag(diag) - np.diag(face, 1) - np.diag(face, -1)
        H[0, -1] = H[-1, 0] = -t
        ev = eigvalsh(H)
        return ev[ev < emax]
    return eigh_tridiagonal(diag, -face, eigvals_only=True,
                            select="v", select_range=(-1.0, emax))


def wall_phase(mb):
    return np.arctan(np.sqrt(mb / mass) * np.sqrt(E / (barrier - E)))


# Average subband count over thickness, for different walls.
# The window 2*pi/k holds whole steps for every wall type.
samples = 100
thicknesses = L + (2 * np.pi / k) * ((np.arange(samples) + 0.5) / samples - 0.5)


def mean_count(wall, mb=mass):
    return np.mean([len(levels(t, wall, E, mb)) for t in thicknesses])


mean_hard = mean_count("hard")
mean_slope = mean_count("zero slope")
mean_periodic = mean_count("periodic")
mean_finite = mean_count("finite")
mean_heavy = mean_count("finite", heavy_mass)
d_equal, d_heavy = wall_phase(mass), wall_phase(heavy_mass)
# Sampling a step function limits the accuracy to about 1/samples.
tol = 0.02
assert abs(mean_hard - k * (L - 2 * layer) / np.pi) < tol
assert abs(mean_slope - k * (L + 2 * layer) / np.pi) < tol
assert abs(mean_periodic - k * L / np.pi) < tol
assert abs(mean_finite - (k * L + 2 * d_equal) / np.pi + 0.5) < tol
assert abs(mean_heavy - (k * L + 2 * d_heavy) / np.pi + 0.5) < tol

# Average over k at fixed thickness, from numerical levels
k_low, k_high = k - np.pi / (2 * L), k + np.pi / (2 * L)
k_levels = np.sqrt(levels(L, "hard", 4 * E) / c)
mean_over_k = np.clip((k_high - k_levels) / (k_high - k_low), 0, 1).sum()
assert abs(mean_over_k - (x - 0.5)) < 2e-3

# States counted one by one on a large lateral square with periodic edges
side = 400.0
q = 2 * np.pi / side * np.arange(-110, 111)
lateral = c * (q[:, None]**2 + q[None, :]**2)
film_levels = levels(L, "hard", 4 * E)


def counted_density(energy):
    return sum(2 * np.count_nonzero(lateral < energy - e)
               for e in film_levels if e < energy) / side**2


M = int(np.floor(x))
dos_counted = (counted_density(E + 0.05) - counted_density(E - 0.05)) / 0.10
assert abs(dos_counted / (D0 * M) - 1) < 0.02   # lattice-edge noise


# Closed form of the number of states below E
def closed_sum(y):
    f = y - np.floor(y)
    b2 = f**2 - f + 1 / 6
    b3 = f**3 - 1.5 * f**2 + 0.5 * f
    return 2 * y**3 / 3 - y**2 / 2 - y * b2 + b3 / 3


for y in (0.4, 1.0, 2.306, 7.83, 31.2):
    n = np.arange(1, int(y) + 1)
    assert abs(np.sum(y**2 - n**2) - closed_sum(y)) < 1e-8
N_exact = np.pi / (2 * L**2) * closed_sum(x)
N_bulk = k**3 * L / (3 * np.pi**2)
N_smooth = k**3 * (L - 2 * layer_total) / (3 * np.pi**2)
assert abs(counted_density(E) / N_exact - 1) < 0.01

# Local profiles near one wall, from explicit sums in a very thick film
thick = 400.5 * np.pi / k
kn = np.arange(1, 401) * np.pi / thick
for z in (0.2, 0.7, 1.5, 3.0):
    u = 2 * k * z
    weight = 2 / thick * np.sin(kn * z)**2
    at_E = weight.sum() / (k / np.pi)
    below_E = np.sum(weight * (k**2 - kn**2)) / (2 * np.pi) / (k**3 / (3 * np.pi**2))
    assert abs(at_E - (1 - np.sin(u) / u)) < 1e-3
    assert abs(below_E - (1 - 3 * spherical_jn(1, u) / u)) < 1e-3

# Missing thickness obtained by integrating the local profiles
near = quad(lambda z: np.sinc(2 * k * z / np.pi), 0, 1)[0]
far = quad(lambda z: 1 / (2 * k * z), 1, np.inf, weight="sin", wvar=2 * k)[0]
missing_at_E = near + far
missing_below_E = quad(lambda u: 3 * spherical_jn(1, u) / u,
                       1e-9, 300, limit=1000)[0] / (2 * k)
assert abs(missing_at_E - layer) < 1e-5
assert abs(missing_below_E - layer_total) < 1e-4
first_bulk_point = np.pi / (2 * k)
missing_to_there = quad(lambda z: np.sinc(2 * k * z / np.pi), 0, first_bulk_point)[0]
assert missing_to_there > layer                 # the profile overshoots later

# Temperature, thickness spread and lifetime broadening of the count
n_all = np.arange(1, 20001)
E_all = c * (n_all * np.pi / L)**2
kT = sc.k * temperature / sc.e
count_thermal = expit((E - E_all) / kT).sum()
s = np.linspace(-6, 6, 24001)
gauss = np.exp(-s**2 / 2)
count_spread = np.sum(gauss * np.floor(k * (L + spread * s) / np.pi)) / gauss.sum()


def count_lifetime(g):
    return np.sum(0.5 + np.arctan((E - E_all) / g) / np.pi)


def smooth_lifetime(g):
    k_complex = np.sqrt((E + 1j * g) / c)
    return k_complex.real * L / np.pi - 0.5 * (0.5 + np.arctan(E / g) / np.pi)


tau = mobility * 1e-4 * mass * sc.m_e / sc.e
gamma = sc.hbar / (2 * tau) / sc.e
damping = np.exp(-2 * L * np.sqrt((E + 1j * gamma) / c).imag)
strong = 0.30
assert abs(count_lifetime(strong) - smooth_lifetime(strong)) < 5e-3
assert abs(count_lifetime(gamma) - smooth_lifetime(gamma)) < 1.5 * damping / np.pi

# Electrostatics: uniform donors neutralize the electrons
occupied = np.arange(1, M + 1)
N_sub = D0 * (E - E_all[:M])
assert abs(N_sub.sum() - N_exact) < 1e-9
e_eps = sc.e / sc.epsilon_0 * 1e9               # V nm
zg = np.linspace(0, L, 4001)
density = sum(N * 2 / L * np.sin(j * np.pi * zg / L)**2
              for N, j in zip(N_sub, occupied))
slope = cumulative_trapezoid(-e_eps / eps_film * (density - N_exact / L), zg, initial=0)
bending = np.ptp(cumulative_trapezoid(slope, zg, initial=0))
formula_U = -e_eps / eps_film * sum(
    N / L * (L / (2 * np.pi * j))**2 * np.cos(2 * np.pi * j * zg / L)
    for N, j in zip(N_sub, occupied))
assert abs(bending - np.ptp(formula_U)) < 1e-4
tilt_field = (E_all[1] - E_all[0]) / L * 10     # MV/cm
gate_field = e_eps * N_exact / eps_gate * 10    # MV/cm
k_nonpar = np.sqrt(E * (1 + alpha * E) / c)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("effective mass", mass, "m_e", 2)
show("thickness L", L, "nm", 2)
show("energy E above bulk band edge", E, "eV", 2)
show("wave number k", k, "1/nm")
show("wavelength", 2 * np.pi / k, "nm")
show("x = kL/pi", x)
for j in range(3):
    show(f"subband bottom {j + 1}", E_all[j], "eV", 4)
show("D0 per subband", D0, "1/(eV nm^2)", 4)
show("layer per wall, states at E", layer, "nm")
show("layer per wall, states below E", layer_total, "nm")
show("missing fraction at E, both walls", 100 * 2 * layer / L, "%", 1)
show("thickness window for one step", np.pi / k, "nm")
show("subbands, exact", M, "", 0)
show("subbands, smooth law", x - 0.5)
show("subbands, bulk times thickness", x)
show("DOS from counted states", dos_counted, "1/(eV nm^2)")
show("DOS exact", D0 * M, "1/(eV nm^2)")
show("DOS smooth", D0 * (x - 0.5), "1/(eV nm^2)")
show("DOS bulk times thickness", D0 * x, "1/(eV nm^2)")
show("mean count, hard walls", mean_hard)
show("mean count, zero-slope walls", mean_slope)
show("mean count, periodic", mean_periodic)
show("mean count over k, hard walls", mean_over_k)
show("sheet density exact", N_exact * 10, "1e13 cm^-2")
show("sheet density smooth", N_smooth * 10, "1e13 cm^-2")
show("sheet density bulk times L", N_bulk * 10, "1e13 cm^-2")
show("integrated missing layer at E", missing_at_E, "nm", 4)
show("integrated missing layer below E", missing_below_E, "nm", 4)
show("first point with bulk local DOS", first_bulk_point, "nm")
show("missing layer up to that point", missing_to_there, "nm")
show("barrier height", barrier, "eV", 1)
show("wall phase, equal masses", d_equal, "rad")
show("net layer, equal masses", (np.pi / 4 - d_equal) / k, "nm")
show("mean count, finite equal masses", mean_finite)
show("heavier barrier mass", heavy_mass, "m_e", 2)
show("net bottom-count layer, heavier", (np.pi / 4 - d_heavy) / k, "nm")
show("mean count, finite heavier mass", mean_heavy)
show("nonparabolicity", alpha, "1/eV", 1)
show("layer with nonparabolic k", np.pi / (4 * k_nonpar), "nm")
show("temperature", temperature, "K", 0)
show("thermal energy", kT, "eV", 4)
show("count with temperature alone", count_thermal)
show("thickness spread", spread, "nm", 2)
show("count with spread alone", count_spread)
show("mobility", mobility, "cm2/Vs", 0)
show("lifetime half width from mobility", gamma, "eV", 4)
show("first-harmonic damping by lifetime", damping)
show("count with lifetime alone", count_lifetime(gamma))
show("smooth law with same lifetime", smooth_lifetime(gamma))
show("strong test half width", strong, "eV", 2)
show("count at strong width, truncated sum", count_lifetime(strong), "", 4)
show("smooth law at strong width", smooth_lifetime(strong), "", 4)
show("film relative permittivity", eps_film, "", 0)
show("first-order band bending, uniform donors", bending, "eV")
show("field tilting well by gap 1-2", tilt_field, "MV/cm")
show("gate insulator permittivity", eps_gate, "", 0)
show("gate field for all electrons", gate_field, "MV/cm")
print("all tests passed")
```

It prints:

```
effective mass: 0.20 m_e
thickness L: 5.00 nm
energy E above bulk band edge: 0.40 eV
wave number k: 1.449 1/nm
wavelength: 4.336 nm
x = kL/pi: 2.306
subband bottom 1: 0.0752 eV
subband bottom 2: 0.3008 eV
subband bottom 3: 0.6769 eV
D0 per subband: 0.8355 1/(eV nm^2)
layer per wall, states at E: 0.542 nm
layer per wall, states below E: 0.813 nm
missing fraction at E, both walls: 21.7 %
thickness window for one step: 2.168 nm
subbands, exact: 2
subbands, smooth law: 1.806
subbands, bulk times thickness: 2.306
DOS from counted states: 1.674 1/(eV nm^2)
DOS exact: 1.671 1/(eV nm^2)
DOS smooth: 1.509 1/(eV nm^2)
DOS bulk times thickness: 1.927 1/(eV nm^2)
mean count, hard walls: 1.800
mean count, zero-slope walls: 2.800
mean count, periodic: 2.300
mean count over k, hard walls: 1.806
sheet density exact: 3.542 1e13 cm^-2
sheet density smooth: 3.467 1e13 cm^-2
sheet density bulk times L: 5.138 1e13 cm^-2
integrated missing layer at E: 0.5420 nm
integrated missing layer below E: 0.8130 nm
first point with bulk local DOS: 1.084 nm
missing layer up to that point: 0.639 nm
barrier height: 2.0 eV
wall phase, equal masses: 0.464 rad
net layer, equal masses: 0.222 nm
mean count, finite equal masses: 2.100
heavier barrier mass: 0.40 m_e
net bottom-count layer, heavier: 0.117 nm
mean count, finite heavier mass: 2.200
nonparabolicity: 0.5 1/eV
layer with nonparabolic k: 0.495 nm
temperature: 300 K
thermal energy: 0.0259 eV
count with temperature alone: 1.979
thickness spread: 0.30 nm
count with spread alone: 1.987
mobility: 50 cm2/Vs
lifetime half width from mobility: 0.0579 eV
first-harmonic damping by lifetime: 0.351
count with lifetime alone: 1.924
smooth law with same lifetime: 1.835
strong test half width: 0.30 eV
count at strong width, truncated sum: 2.0491
smooth law at strong width: 2.0485
film relative permittivity: 9
first-order band bending, uniform donors: 0.138 eV
field tilting well by gap 1-2: 0.451 MV/cm
gate insulator permittivity: 16
gate field for all electrons: 4.006 MV/cm
all tests passed
```
